# Recoverable Energy and Efficiency of an Idealised Antiferroelectric Loop: a program that tests the result

```python
"""Energy storage in an idealised antiferroelectric film.

Result under test, for a cycle 0 -> E_m -> 0 with E_B < E_F < E_m:
    W_rec  = eps*E_m**2/2 + P*E_B      recoverable energy density
    W_in   = eps*E_m**2/2 + P*E_F      supplied energy density
    W_loss = P*(E_F - E_B)             loop area
    efficiency = W_rec/W_in
P: jump of displacement at fixed field; E_F, E_B: fields of the upward and
downward jump; E_m: peak field; eps: background permittivity.
Units: field MV/cm, displacement uC/cm2, energy density J/cm3.
These fit together because 1 MV/cm * 1 uC/cm2 = 1 J/cm3.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import solve_ivp
from scipy.stats import norm

# 1 F/m = 0.01 F/cm; 1 F/cm = 1e12 (uC/cm2)/(MV/cm)
eps_vac = epsilon_0 * 0.01 * 1e12
eps_rel = 30.0
eps = eps_rel * eps_vac
jump = 30.0
field_up = 2.5
field_down = 1.5
field_peak = 3.5
width = field_up - field_down

# Derived formulas
w_background = 0.5 * eps * field_peak**2
w_jump_out = jump * field_down
w_jump_in = jump * field_up
w_rec = w_background + w_jump_out
w_in = w_background + w_jump_in
w_loss = jump * width
efficiency = w_rec / w_in
d_peak = eps * field_peak + jump
w_triangle = 0.5 * d_peak * field_peak


def simulate_cycle(peak, up_fields, down_fields, steps=3500):
    """Step two-state grains through two cycles; sum E dD over the second.

    Returns (energy supplied, energy returned) in J/cm3.
    """
    leg = np.linspace(0.0, peak, steps + 1)
    switched = np.zeros(len(up_fields), dtype=bool)
    work = []
    for _ in range(2):
        work = []
        for path in (leg, leg[::-1]):
            disp = np.empty(len(path))
            for k, field in enumerate(path):
                switched |= field >= up_fields
                switched &= field > down_fields
                disp[k] = eps * field + jump * switched.mean()
            middle = 0.5 * (path[1:] + path[:-1])
            work.append(float(np.sum(middle * np.diff(disp))))
    return work[0], -work[1]


# Sharp loop: each jump is located only to within one field step
step_error = jump * field_peak / 3500
sim_in, sim_out = simulate_cycle(
    field_peak, np.array([field_up]), np.array([field_down]))
assert abs(sim_in - w_in) < step_error
assert abs(sim_out - w_rec) < step_error
assert abs((sim_in - sim_out) - w_loss) < 2 * step_error
assert abs(sim_out / sim_in - efficiency) < 1e-3

# Peak field below the upward jump: linear and lossless
breakdown = 4.0                      # rough assumed value, MV/cm
derated = 0.5 * breakdown
w_derated = 0.5 * eps * derated**2
low_in, low_out = simulate_cycle(
    derated, np.array([field_up]), np.array([field_down]))
assert abs(low_in - low_out) < 1e-9
assert abs(low_out - w_derated) < 1e-6

# Spread of switching fields, every grain keeping the same loop width
n_grains = 4001
quantiles = (np.arange(n_grains) + 0.5) / n_grains
sigma_narrow = 0.15
ups = norm.ppf(quantiles, field_up, sigma_narrow)
narrow_in, narrow_out = simulate_cycle(field_peak, ups, ups - width)
assert abs(narrow_in - w_in) < 0.05
assert abs(narrow_out - w_rec) < 0.05

sigma = 0.5
low_edge = (width - field_up) / sigma
high_edge = (field_peak - field_up) / sigma
active = norm.cdf(high_edge) - norm.cdf(low_edge)
mean_down = (field_down * active
             + sigma * (norm.pdf(low_edge) - norm.pdf(high_edge)))
w_rec_spread = w_background + jump * mean_down
w_loss_spread = jump * width * active
eff_spread = w_rec_spread / (w_rec_spread + w_loss_spread)
ups = norm.ppf(quantiles, field_up, sigma)
broad_in, broad_out = simulate_cycle(field_peak, ups, ups - width)
# Finite number of grains and finite field step limit the agreement
assert abs(broad_out - w_rec_spread) < 0.06
assert abs((broad_in - broad_out) - w_loss_spread) < 0.06
assert abs(broad_out - w_rec) > 1.0   # the broad spread does matter

# Discharge through a resistor, time in microseconds
thickness_nm = 10.0
thickness_cm = thickness_nm * 1e-7
area_cm2 = 1e-4
load_ohm = 1000.0


def discharge_field(disp):
    """Field on the discharge branch at a given displacement."""
    if disp > eps * field_down + jump:
        return (disp - jump) / eps
    if disp > eps * field_down:
        return field_down
    return disp / eps


def discharge_rates(time, state):
    field = discharge_field(state[0])
    volts = field * 1e6 * thickness_cm
    amps = volts / load_ohm
    # A/cm2 equals uC/cm2 per microsecond
    disp_rate = -amps / area_cm2
    heat_rate = amps**2 * load_ohm * 1e-6 / (area_cm2 * thickness_cm)
    return [disp_rate, heat_rate]


def plateau_start(time, state):
    return state[0] - (eps * field_down + jump)


def plateau_end(time, state):
    return state[0] - eps * field_down


run = solve_ivp(discharge_rates, (0.0, 8.0), [d_peak, 0.0],
                max_step=0.01, rtol=1e-8, atol=1e-9,
                events=[plateau_start, plateau_end])
assert run.success
load_heat = run.y[1, -1]
plateau_sim = run.t_events[1][0] - run.t_events[0][0]
plateau_volts = field_down * 1e6 * thickness_cm
plateau_us = jump * area_cm2 * load_ohm / plateau_volts
assert abs(load_heat - w_rec) < 0.01
assert abs(plateau_sim / plateau_us - 1) < 1e-3
energy_nj = w_rec * area_cm2 * thickness_cm * 1e9

# Leakage: constant assumed current density, triangular 1 kHz cycle
leak = 1e-4                          # rough assumed value, A/cm2
leg_time = 0.5e-3                    # s
leak_leg = leak * 0.5 * field_peak * 1e6 * leg_time
times = np.linspace(0.0, leg_time, 1001)
power = leak * field_peak * 1e6 * times / leg_time
leak_sum = np.sum(0.5 * (power[1:] + power[:-1]) * np.diff(times))
assert abs(leak_sum / leak_leg - 1) < 1e-9
eff_leak = (w_rec - leak_leg) / (w_in + leak_leg)
leak_equal = leak * w_loss / (2 * leak_leg)

# Self-heating
heat_capacity = 2.7                  # rough assumed value, J/(cm3 K)
conductivity = 0.015                 # rough assumed value, W/(cm K)
temp_rise = w_loss / heat_capacity
heat_time_ns = thickness_cm**2 * heat_capacity / conductivity * 1e9

# Shift of both switching fields, checked by a fresh simulated cycle
shift = 0.1
w_shift = jump * shift
shift_in, shift_out = simulate_cycle(
    field_peak, np.array([field_up + shift]),
    np.array([field_down + shift]))
assert abs((shift_out - sim_out) - w_shift) < 2 * step_error
eff_shift = (w_rec + w_shift) / (w_in + w_shift)
assert abs(shift_out / shift_in - eff_shift) < 1e-3

# Series oxide layer carrying the same displacement
oxide_rel = 3.9                      # rough typical value for SiO2
oxide_field = d_peak / (oxide_rel * eps_vac)

print("INPUTS")
print(f"jump P = {jump:.1f} uC/cm2")
print(f"upward jump field E_F = {field_up:.1f} MV/cm")
print(f"downward jump field E_B = {field_down:.1f} MV/cm")
print(f"peak field E_m = {field_peak:.1f} MV/cm")
print(f"background relative permittivity = {eps_rel:.0f}")
print(f"vacuum permittivity = {eps_vac:.5f} (uC/cm2)/(MV/cm)")
print(f"background permittivity = {eps:.4f} (uC/cm2)/(MV/cm)")
print("ENERGIES")
print(f"background energy = {w_background:.2f} J/cm3")
print(f"jump energy returned P*E_B = {w_jump_out:.2f} J/cm3")
print(f"jump energy supplied P*E_F = {w_jump_in:.2f} J/cm3")
print(f"recoverable W_rec = {w_rec:.2f} J/cm3")
print(f"supplied W_in = {w_in:.2f} J/cm3")
print(f"loss W_loss = {w_loss:.2f} J/cm3")
print(f"efficiency = {100 * efficiency:.1f} %")
print(f"W_rec converted = {w_rec / 3.6:.1f} Wh/L")
print(f"W_rec per area, 10 nm = {w_rec * thickness_cm * 1e6:.1f} uJ/cm2")
print(f"simulated cycle: W_rec = {sim_out:.2f}, W_in = {sim_in:.2f} J/cm3")
print(f"peak displacement = {d_peak:.2f} uC/cm2")
print(f"wrong triangle D_m*E_m/2 = {w_triangle:.2f} J/cm3")
print(f"vacuum part of energy = {0.5 * eps_vac * field_peak**2:.2f} J/cm3")
print("DISCHARGE INTO A RESISTOR")
print(f"thickness = {thickness_nm:.0f} nm, area = {area_cm2:.0e} cm2")
print(f"load = {load_ohm:.0f} ohm")
print(f"plateau voltage = {plateau_volts:.2f} V")
print(f"plateau time: formula {plateau_us:.3f}, run {plateau_sim:.3f} us")
print(f"heat in load per film volume = {load_heat:.2f} J/cm3")
print(f"energy delivered = {energy_nj:.2f} nJ")
print("NEGLECTED EFFECTS (rough assumed inputs)")
print(f"breakdown field assumed = {breakdown:.1f} MV/cm")
print(f"peak field / breakdown field = {field_peak / breakdown:.3f}")
print(f"energy at derated {derated:.1f} MV/cm = {w_derated:.2f} J/cm3")
print(f"leakage assumed = {leak:.0e} A/cm2, leg = {leg_time * 1e3:.1f} ms")
print(f"leakage loss per leg = {leak_leg:.4f} J/cm3")
print(f"efficiency with leakage = {100 * eff_leak:.1f} %")
print(f"leakage equal to hysteresis loss = {leak_equal:.3f} A/cm2")
print(f"narrow spread {sigma_narrow:.2f} MV/cm: W_rec = {narrow_out:.2f} J/cm3")
print(f"broad spread assumed = {sigma:.1f} MV/cm")
print(f"fraction of grains cycling = {active:.4f}")
print(f"broad spread: W_rec = {w_rec_spread:.2f} J/cm3")
print(f"broad spread: simulated W_rec = {broad_out:.2f} J/cm3")
print(f"broad spread: loss = {w_loss_spread:.2f} J/cm3")
print(f"broad spread: efficiency = {100 * eff_spread:.1f} %")
print(f"heat capacity assumed = {heat_capacity:.1f} J/(cm3 K)")
print(f"thermal conductivity assumed = {conductivity:.3f} W/(cm K)")
print(f"adiabatic heating per cycle = {temp_rise:.1f} K")
print(f"heat diffusion time through film = {heat_time_ns:.2f} ns")
print(f"both fields up {shift:.1f} MV/cm: W_rec change = {w_shift:.1f} J/cm3")
print(f"both fields up: efficiency = {100 * eff_shift:.1f} %")
print(f"SiO2 relative permittivity = {oxide_rel:.1f}")
print(f"field demanded in series SiO2 = {oxide_field:.0f} MV/cm")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS
jump P = 30.0 uC/cm2
upward jump field E_F = 2.5 MV/cm
downward jump field E_B = 1.5 MV/cm
peak field E_m = 3.5 MV/cm
background relative permittivity = 30
vacuum permittivity = 0.08854 (uC/cm2)/(MV/cm)
background permittivity = 2.6563 (uC/cm2)/(MV/cm)
ENERGIES
background energy = 16.27 J/cm3
jump energy returned P*E_B = 45.00 J/cm3
jump energy supplied P*E_F = 75.00 J/cm3
recoverable W_rec = 61.27 J/cm3
supplied W_in = 91.27 J/cm3
loss W_loss = 30.00 J/cm3
efficiency = 67.1 %
W_rec converted = 17.0 Wh/L
W_rec per area, 10 nm = 61.3 uJ/cm2
simulated cycle: W_rec = 61.28, W_in = 91.25 J/cm3
peak displacement = 39.30 uC/cm2
wrong triangle D_m*E_m/2 = 68.77 J/cm3
vacuum part of energy = 0.54 J/cm3
DISCHARGE INTO A RESISTOR
thickness = 10 nm, area = 1e-04 cm2
load = 1000 ohm
plateau voltage = 1.50 V
plateau time: formula 2.000, run 2.000 us
heat in load per film volume = 61.27 J/cm3
energy delivered = 6.13 nJ
NEGLECTED EFFECTS (rough assumed inputs)
breakdown field assumed = 4.0 MV/cm
peak field / breakdown field = 0.875
energy at derated 2.0 MV/cm = 5.31 J/cm3
leakage assumed = 1e-04 A/cm2, leg = 0.5 ms
leakage loss per leg = 0.0875 J/cm3
efficiency with leakage = 67.0 %
leakage equal to hysteresis loss = 0.017 A/cm2
narrow spread 0.15 MV/cm: W_rec = 61.27 J/cm3
broad spread assumed = 0.5 MV/cm
fraction of grains cycling = 0.9759
broad spread: W_rec = 59.44 J/cm3
broad spread: simulated W_rec = 59.44 J/cm3
broad spread: loss = 29.28 J/cm3
broad spread: efficiency = 67.0 %
heat capacity assumed = 2.7 J/(cm3 K)
thermal conductivity assumed = 0.015 W/(cm K)
adiabatic heating per cycle = 11.1 K
heat diffusion time through film = 0.18 ns
both fields up 0.1 MV/cm: W_rec change = 3.0 J/cm3
both fields up: efficiency = 68.2 %
SiO2 relative permittivity = 3.9
field demanded in series SiO2 = 114 MV/cm
ALL CHECKS PASSED
```
